# Silicene's smallest Dirac gap and the field that closes it: a numerical check

```python
# Result under test: the smallest gap of buckled honeycomb silicene without
# Rashba terms is 2*| lam - |U| |, and it closes at the field lam/(e*height).
#   t      nearest-neighbour hopping (eV)
#   lam    intrinsic spin-orbit parameter (eV)
#   U      sublattice potential, +U on A and -U on B (eV)
#   height distance of each sublattice from the mid-plane (nm)
#   field  perpendicular field across the layer (V/nm); U = field*height
#   r1, r2 nearest- and second-neighbour Rashba amplitudes (eV)
# The Hamiltonian is assembled from bond geometry and diagonalized.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expit

# Rough inputs for a tight-binding model of silicene. Semilocal calculations
# for the free-standing layer give a lower Dirac velocity, or t near 1.1 eV,
# which leaves the closing field across the layer unchanged but raises the
# screening and the thermal carrier densities.
a = 0.39
height = 0.023
t_si = 1.6
lam_si = 0.8e-3
r2_si = 0.7e-3
r1_si = 0.01e-3      # at the closing field, taken proportional to field
oxide_permittivity = 3.9
oxide_breakdown = 10.0   # MV/cm, rough

bond = a / np.sqrt(3)
area = np.sqrt(3) / 2 * a**2
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([-0.5, np.sqrt(3) / 2])
sites = [np.zeros(2), np.array([0.0, bond])]
s0 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])


def find_bonds():
    near, second = [], []
    cells = [p * a1 + q * a2 for p in range(-2, 3) for q in range(-2, 3)]
    for i in range(2):
        for j in range(2):
            for cell in cells:
                d = sites[j] + cell - sites[i]
                r = np.linalg.norm(d)
                if i != j and abs(r - bond) < 1e-6:
                    near.append((i, j, d))
                if i == j and abs(r - a) < 1e-6:
                    second.append((i, d))
    turned = []
    for i, d in second:
        for n, _, mid in near:
            if n == i and abs(np.linalg.norm(d - mid) - bond) < 1e-6:
                leg1, leg2 = mid - d, -mid      # hop from j to i
                cross = leg1[0] * leg2[1] - leg1[1] * leg2[0]
                turned.append((i, d, np.sign(cross)))
    assert len(near) == 6 and len(turned) == 12
    return near, turned


near_bonds, second_bonds = find_bonds()


def hamiltonian(k, t, lam, U, r1=0.0, r2=0.0):
    k = np.atleast_2d(k)
    H = np.zeros((len(k), 2, 2, 2, 2), complex)
    for i, j, d in near_bonds:
        u = d / bond
        M = -t * s0 + 1j * r1 * (sx * u[1] - sy * u[0])
        H[:, i, :, j, :] += np.exp(1j * (k @ d))[:, None, None] * M
    for i, d, turn in second_bonds:
        u = d / a
        side = 1 - 2 * i
        M = 1j * lam * turn / (3 * np.sqrt(3)) * sz
        M = M - 1j * (2 / 3) * r2 * side * (sx * u[1] - sy * u[0])
        H[:, i, :, i, :] += np.exp(1j * (k @ d))[:, None, None] * M
    H[:, 0, :, 0, :] += U * s0
    H[:, 1, :, 1, :] -= U * s0
    return H.reshape(len(k), 4, 4)


def phases(n, shift):
    x = 2 * np.pi * (np.arange(n) + shift) / n
    p, q = np.meshgrid(x, x, indexing="ij")
    return p.ravel(), q.ravel()


def to_k(p, q):
    return np.column_stack([p, q]) @ np.linalg.inv(np.array([a1, a2])).T


def structure(p, q):
    f2 = 3 + 2 * (np.cos(p) + np.cos(q) + np.cos(p + q))
    g = 2 / (3 * np.sqrt(3)) * (np.sin(p) + np.sin(q) - np.sin(p + q))
    return np.maximum(f2, 0), g


def gap_of(levels):
    return levels[:, 2].min() - levels[:, 1].max()


corner = to_k(np.array([2 * np.pi / 3]), np.array([2 * np.pi / 3]))
valleys = np.vstack([corner, -corner])

# Matrix elements and spectrum at random wave vectors
rng = np.random.default_rng(4)
p, q = rng.uniform(0, 2 * np.pi, (2, 200))
f2, g = structure(p, q)
H = hamiltonian(to_k(p, q), 1.0, 0.3, 0.17)
assert np.allclose(H[:, 0, 0], 0.17 + 0.3 * g, atol=1e-12)
assert np.allclose(H[:, 2, 2], -0.17 - 0.3 * g, atol=1e-12)
e_up = np.sqrt(f2 + (0.17 + 0.3 * g)**2)
e_dn = np.sqrt(f2 + (0.17 - 0.3 * g)**2)
formula = np.sort(np.column_stack([e_up, e_dn, -e_up, -e_dn]), axis=1)
assert np.allclose(np.linalg.eigvalsh(H), formula, atol=1e-11)

# Bounds used to show that the minimum is at the corners
p, q = phases(900, 0.0)
f2, g = structure(p, q)
assert np.all(1 - g**2 <= 92 / 81 * f2 + 1e-12)
P = np.cos(p / 2) * np.cos(q / 2) * np.cos((p + q) / 2)
assert np.allclose(f2, 1 + 8 * P, atol=1e-12)
neg = P < 0
u = np.cbrt(-8 * P[neg])
assert np.all(g[neg]**2 >= (16*u**3 + 12*u**4 - u**6) / 27 - 1e-12)

# Smallest gap over the whole zone, strong spin-orbit coupling included
zone = to_k(*phases(120, 0.0))
for lam in (0.1, 0.4, 0.9):
    for U in (-0.7, -0.2, 0.0, 0.1, 0.3, 0.4, 1.1):
        found = gap_of(np.linalg.eigvalsh(hamiltonian(zone, 1.0, lam, U)))
        assert abs(found - 2 * abs(lam - abs(U))) < 1e-10
broken = gap_of(np.linalg.eigvalsh(hamiltonian(zone, 1.0, 1.2, 0.0)))
assert broken < 2 * 1.2 - 0.1    # the condition on t and lam matters

# Closing field, located by search on the diagonalized Hamiltonian
def corner_gap(field):
    H = hamiltonian(valleys, t_si, lam_si, field * height)
    return gap_of(np.linalg.eigvalsh(H))


search = minimize_scalar(corner_gap, bounds=(0, 0.1), method="bounded",
                         options={"xatol": 1e-10})
field_c = lam_si / height
assert abs(search.x / field_c - 1) < 1e-4
ratios = (0.0, 0.5, 1.0, 1.5, 2.0)
gaps = []
for ratio in ratios:
    H = hamiltonian(zone, t_si, lam_si, ratio * lam_si)
    gaps.append(gap_of(np.linalg.eigvalsh(H)))
    assert abs(gaps[-1] - 2 * lam_si * abs(1 - ratio)) < 1e-10

# Dirac velocity at closing, and the mass of the other spin
hv = np.sqrt(3) / 2 * a * t_si       # eV nm
dq = 0.01
H = hamiltonian(corner + np.array([dq, 0.0]), t_si, lam_si, lam_si)
assert abs(np.linalg.eigvalsh(H)[0, 2] / (hv * dq) - 1) < 3e-3
top = np.linalg.eigvalsh(hamiltonian(corner, t_si, lam_si, lam_si))[0, 3]
assert abs(top - 2 * lam_si) < 1e-10
velocity = hv * 1e-9 * sc.e / sc.hbar

# Rashba terms: corner results with exaggerated strengths
plain = np.linalg.eigvalsh(hamiltonian(valleys, 1, 0.1, 0.04))
with_r2 = np.linalg.eigvalsh(hamiltonian(valleys, 1, 0.1, 0.04, r2=0.05))
assert np.allclose(plain, with_r2, atol=1e-12)
moved = minimize_scalar(
    lambda U: gap_of(np.linalg.eigvalsh(
        hamiltonian(corner, 1, 0.1, U, r1=0.01))),
    bounds=(0, 0.2), method="bounded", options={"xatol": 1e-10}).x
assert abs(moved - (0.1 - 9 * 0.01**2 / (4 * 0.1))) < 1e-6
# Rashba terms: example strengths, patch around the corner
w = np.linspace(-3, 3, 41) * lam_si / hv
wx, wy = np.meshgrid(w, w)
patch = corner + np.column_stack([wx.ravel(), wy.ravel()])
rashba_change = 0.0
for ratio, gap in zip(ratios, gaps):
    H = hamiltonian(patch, t_si, lam_si, ratio * lam_si,
                    ratio * r1_si, r2_si)
    change = abs(gap_of(np.linalg.eigvalsh(H)) - gap)
    rashba_change = max(rashba_change, change)
assert rashba_change < 1e-5
rashba_shift = 9 * r1_si**2 / (4 * lam_si)

# Screening: electrons moved from A to B per cell, treated as charge on two
# thin planes. This is a rough model: density-functional calculations give
# stronger screening, so the applied fields and the values built on them
# may be too low by a factor of two or more.
def transfer(t, lam, U, n):
    f2, g = structure(*phases(n, 0.5))
    total = 0.0
    for s in (1, -1):
        m = U + s * lam * g
        total += np.mean(m / np.sqrt(t**2 * f2 + m**2)) / 2
    return total


_, vec = np.linalg.eigh(hamiltonian(to_k(*phases(60, 0.5)), 1, 0.2, 0.35))
weight = np.mean(np.sum(np.abs(vec[:, :, :2])**2, axis=2), axis=0)
moved_charge = (weight[2:].sum() - weight[:2].sum()) / 2
assert abs(moved_charge - transfer(1, 0.2, 0.35, 60)) < 1e-10


def applied_field(U, n=1200):
    back = sc.e / sc.epsilon_0 * 1e9 * transfer(t_si, lam_si, U, n) / area
    return U / height + back


applied_c = applied_field(lam_si)
assert abs(applied_field(lam_si, 600) / applied_c - 1) < 0.01
delta_c = transfer(t_si, lam_si, lam_si, 1200)

# Thermal electrons in the Dirac cones, checked against the lattice
def cone_density(kT, U):
    total = 0.0
    for m in (abs(U + lam_si), abs(U - lam_si)):
        x0 = m / kT
        integral = quad(lambda x: x * expit(-x), x0, x0 + 60)[0]
        total += 2 * kT**2 / (2 * np.pi * hv**2) * integral
    return total * 1e14              # cm^-2


kB = sc.k / sc.e
kT300, kT2 = 300 * kB, 2 * kB
f2, g = structure(*phases(1200, 0.5))
bands = [np.sqrt(t_si**2 * f2 + (lam_si * (1 + s * g))**2) for s in (1, -1)]
lattice_n = sum(np.mean(expit(-b / kT300)) for b in bands) / area * 1e14
n300_0, n300_c = cone_density(kT300, 0.0), cone_density(kT300, lam_si)
n2_0, n2_c = cone_density(kT2, 0.0), cone_density(kT2, lam_si)
assert abs(lattice_n / n300_c - 1) < 0.02
assert abs(n300_c / n300_0 - 1) < 0.02 and n2_c / n2_0 > 3

# One gate only: mean field applied_c with zero field on the far side
n_gate = 2 * sc.epsilon_0 * applied_c * 1e9 / sc.e * 1e-18   # nm^-2
fermi = hv * np.sqrt(np.pi * n_gate)
counted = sum(np.mean(b < fermi) for b in bands) / area
assert abs(counted / n_gate - 1) < 0.05   # finite mesh in small pockets
assert fermi > 10 * 2 * lam_si

# Field needed for a gap of ten thermal energies at 300 K
U_10 = lam_si + 5 * kT300
applied_10 = applied_field(U_10)
oxide_c = 10 * applied_c / oxide_permittivity
oxide_10 = 10 * applied_10 / oxide_permittivity
assert oxide_c < oxide_breakdown < oxide_10

print("Rough inputs")
print(f"lattice constant a = {a:.2f} nm")
print(f"sublattice height = {height:.3f} nm")
print(f"hopping t = {t_si:.1f} eV")
print(f"spin-orbit parameter = {lam_si*1e3:.1f} meV")
print(f"second-neighbour Rashba r2 = {r2_si*1e3:.1f} meV")
print(f"nearest Rashba r1 at closing = {r1_si*1e3:.2f} meV")
print(f"oxide relative permittivity = {oxide_permittivity:.1f}")
print(f"oxide breakdown field = {oxide_breakdown:.0f} MV/cm")
print("Gap from diagonalization over the zone")
for ratio, gap in zip(ratios, gaps):
    print(f"E = {10*ratio*field_c:.3f} MV/cm: U = {ratio*lam_si*1e3:.1f} meV,"
          f" gap = {abs(gap)*1e3:.2f} meV")
print("Closing")
print(f"closing field, formula = {10*field_c:.4f} MV/cm")
print(f"closing field, search = {10*search.x:.4f} MV/cm")
print(f"closing field, formula = {field_c:.5f} V/nm")
print(f"hbar*v = {hv:.3f} eV nm")
print(f"Dirac velocity = {velocity:.2e} m/s")
print(f"other spin, half gap at closing = {top*1e3:.2f} meV")
print("Condition test, t = 1 eV, lam = 1.2 eV, U = 0")
print(f"smallest gap in zone = {broken:.3f} eV")
print("Screening estimate")
print(f"cell area = {area:.4f} nm^2")
print(f"electrons moved per cell at closing = {delta_c:.2e}")
print(f"applied field at closing = {10*applied_c:.2f} MV/cm")
print(f"applied/local field ratio = {applied_c/field_c:.2f}")
print("Rashba terms")
print(f"largest gap change = {rashba_change*1e6:.2f} micro-eV")
print(f"shift of U at closing = {rashba_shift*1e6:.2f} micro-eV")
print("Thermal electrons")
print(f"kT at 300 K = {kT300*1e3:.2f} meV")
print(f"kT at 2 K = {kT2*1e3:.3f} meV")
print(f"300 K, zero field: {n300_0:.3e} cm^-2")
print(f"300 K, closing field: {n300_c:.3e} cm^-2")
print(f"2 K, zero field: {n2_0:.2e} cm^-2")
print(f"2 K, closing field: {n2_c:.2e} cm^-2")
print(f"2 K ratio closing/zero = {n2_c/n2_0:.1f}")
print("Single gate at the closing field")
print(f"induced density = {n_gate*1e14:.2e} cm^-2")
print(f"Fermi energy = {fermi*1e3:.0f} meV")
print("Gate oxide")
print(f"oxide field at closing = {oxide_c:.2f} MV/cm")
print(f"gap of 10 kT at 300 K = {10*kT300*1e3:.0f} meV")
print(f"local field for it = {10*U_10/height:.0f} MV/cm")
print(f"applied field for it = {10*applied_10:.0f} MV/cm")
print(f"oxide field for it = {oxide_10:.0f} MV/cm")
print("OK")
```

Output:

```
Rough inputs
lattice constant a = 0.39 nm
sublattice height = 0.023 nm
hopping t = 1.6 eV
spin-orbit parameter = 0.8 meV
second-neighbour Rashba r2 = 0.7 meV
nearest Rashba r1 at closing = 0.01 meV
oxide relative permittivity = 3.9
oxide breakdown field = 10 MV/cm
Gap from diagonalization over the zone
E = 0.000 MV/cm: U = 0.0 meV, gap = 1.60 meV
E = 0.174 MV/cm: U = 0.4 meV, gap = 0.80 meV
E = 0.348 MV/cm: U = 0.8 meV, gap = 0.00 meV
E = 0.522 MV/cm: U = 1.2 meV, gap = 0.80 meV
E = 0.696 MV/cm: U = 1.6 meV, gap = 1.60 meV
Closing
closing field, formula = 0.3478 MV/cm
closing field, search = 0.3478 MV/cm
closing field, formula = 0.03478 V/nm
hbar*v = 0.540 eV nm
Dirac velocity = 8.21e+05 m/s
other spin, half gap at closing = 1.60 meV
Condition test, t = 1 eV, lam = 1.2 eV, U = 0
smallest gap in zone = 2.000 eV
Screening estimate
cell area = 0.1317 nm^2
electrons moved per cell at closing = 4.48e-04
applied field at closing = 0.96 MV/cm
applied/local field ratio = 2.77
Rashba terms
largest gap change = 1.12 micro-eV
shift of U at closing = 0.28 micro-eV
Thermal electrons
kT at 300 K = 25.85 meV
kT at 2 K = 0.172 meV
300 K, zero field: 1.198e+11 cm^-2
300 K, closing field: 1.198e+11 cm^-2
2 K, zero field: 3.51e+05 cm^-2
2 K, closing field: 2.67e+06 cm^-2
2 K ratio closing/zero = 7.6
Single gate at the closing field
induced density = 1.06e+12 cm^-2
Fermi energy = 99 meV
Gate oxide
oxide field at closing = 0.25 MV/cm
gap of 10 kT at 300 K = 259 meV
local field for it = 57 MV/cm
applied field for it = 153 MV/cm
oxide field for it = 39 MV/cm
OK
```
